# Kirkwood's second-cumulant correction to Bragg–Williams theory

## 1. Model and premises

Two kinds of atom, A and B, share the sites of a crystal, and unlike neighbours are energetically favoured. **Long-range order** is a preference of A for one sublattice and of B for the other, extending across the crystal. **Short-range order** is an excess of unlike neighbour pairs over the number that random placement on each sublattice would give. We obtain both from one free energy, using five premises.

1. **Lattice.** The lattice is rigid and periodic, with $N$ sites, each having $z$ nearest neighbours. It divides into sublattices I and II of $n=N/2$ sites each, and every bond joins a site of I to a site of II. There are therefore $nz=Nz/2$ bonds. On the simple cubic lattice $z=6$, and the sublattices consist of the sites whose three integer coordinates have an even or an odd sum.
2. **Composition.** Each site holds one atom, and there are $n$ atoms of each kind.
3. **Energy.** The energy is a sum of nearest-neighbour bond energies $E_{AA}$, $E_{BB}$ and $E_{AB}$, which do not depend on temperature.
4. **Equilibrium.** The arrangements of the atoms follow the Boltzmann distribution at temperature $T$. Quantities per site are taken in the limit $N\to\infty$ at fixed $z$.
5. **Truncation.** At fixed long-range order, the logarithm of the partition function is expanded in powers of $1/T$, and terms beyond the second order are dropped.

We write $\beta=1/k_BT$, where $k_B$ is Boltzmann's constant. The symbols $f$, $u$, $s$ and $c$ denote the configurational free energy, energy, entropy and heat capacity per site.

## 2. From bond energies to an order parameter

Let $\sigma_i=+1$ if site $i$ holds A and $\sigma_i=-1$ if it holds B. The energy of the bond between sites $i$ and $j$ is

$$E_{ij}=\frac{E_{AA}+E_{BB}+2E_{AB}}{4}+\frac{E_{AA}-E_{BB}}{4}(\sigma_i+\sigma_j)+J\sigma_i\sigma_j ,$$

with

$$J=\frac{E_{AA}+E_{BB}-2E_{AB}}{4}. \tag{1}$$

Inserting the four possible pairs $(\sigma_i,\sigma_j)$ returns the bond energies of premise 3. Unlike neighbours are favoured when $J>0$, which is the case we treat.

Now sum over the bonds. The first term gives a constant, which we take as the zero of energy. The second is proportional to $\sum_i\sigma_i$, because each site belongs to $z$ bonds, and this sum vanishes by premise 2. The third term remains.

Define $\tau_i=\sigma_i$ on sublattice I and $\tau_i=-\sigma_i$ on sublattice II. Then $\tau_i=+1$ marks an atom placed in agreement with the pattern "A on I, B on II", and $\tau_i=-1$ marks an antisite atom. Every bond joins the two sublattices, so $\sigma_i\sigma_j=-\tau_i\tau_j$, and the energy takes the Ising form

$$H=-J\sum_{\langle ij\rangle}\tau_i\tau_j , \tag{2}$$

where each bond is counted once.

The condition $\sum_i\sigma_i=0$ says that the sum of $\tau_i$ over I equals the sum over II. One number $m$ therefore describes both sublattices:

$$\sum_{i\in \mathrm I}\tau_i=\sum_{j\in \mathrm{II}}\tau_j=nm . \tag{3}$$

This is the long-range order parameter. The antisite fraction is $(1-m)/2$. The values $m=\pm1$ describe the two perfectly ordered patterns, and $m=0$ describes equal occupation of both sublattices by both species.

## 3. The partition function at fixed order

Group the arrangements by their value of $m$:

$$Z=\sum_m Z(m),\qquad Z(m)=\sum_{\text{arrangements at }m}e^{-\beta H}.$$

There are $n+1$ values of $m$, so $Z$ lies between its largest term and $n+1$ times that term. The logarithms of these bounds differ by $\ln(n+1)/N$ per site, which tends to zero. The equilibrium free energy is thus the minimum over $m$ of

$$f(m)=-\frac{k_BT}{N}\ln Z(m).$$

Let $W(m)$ be the number of arrangements at given $m$, and let $\langle\cdots\rangle$ denote the average that gives each of them the same weight. By this definition,

$$Z(m)=W(m)\,\langle e^{-\beta H}\rangle . \tag{4}$$

To build an arrangement, choose the $n(1+m)/2$ sites with $\tau=+1$ on sublattice I, and make the same kind of choice independently on II. Hence

$$W(m)=\binom{n}{n(1+m)/2}^{2}.$$

Stirling's formula, $\ln n!=n\ln n-n+O(\ln n)$, gives the limit of $N^{-1}\ln W$:

$$g(m)=\ln2-\tfrac12\left[(1+m)\ln(1+m)+(1-m)\ln(1-m)\right]. \tag{5}$$

For the second factor in Eq. (4), write $H=\langle H\rangle+\Delta H$, so that $\langle\Delta H\rangle=0$. Expanding the exponential gives

$$\langle e^{-\beta H}\rangle=e^{-\beta\langle H\rangle}\left[1+\tfrac12\beta^2\langle\Delta H^2\rangle+O(\beta^3)\right].$$

Take the logarithm at finite $N$ and use $\ln(1+x)=x+O(x^2)$:

$$\ln Z(m)=\ln W-\beta\langle H\rangle+\tfrac12\beta^2\langle\Delta H^2\rangle+O(\beta^3). \tag{6}$$

The mean $\langle H\rangle$ and the variance $\langle\Delta H^2\rangle$ are the first and second **cumulants** of the energy. Bragg–Williams theory keeps the first. Kirkwood's correction adds the second, as premise 5 prescribes. Both are averages with equal weights, so they can be found by counting.

## 4. First cumulant: Bragg–Williams theory

Separate each site variable into its mean and a deviation, $\tau_i=m+\delta_i$. Equation (3) then requires, in every arrangement,

$$\sum_{i\in\mathrm I}\delta_i=\sum_{j\in\mathrm{II}}\delta_j=0 . \tag{7}$$

Substitution in Eq. (2) gives

$$H=-Jnzm^2-Jzm\Big(\sum_{i\in\mathrm I}\delta_i+\sum_{j\in\mathrm{II}}\delta_j\Big)-J\sum_{\langle ij\rangle}\delta_i\delta_j .$$

The middle term vanishes by Eq. (7). Because $m$ is held fixed, it contributes neither to the mean nor to the variance.

In the last term, $i$ and $j$ lie on different sublattices, which are filled independently. Thus $\langle\delta_i\delta_j\rangle=\langle\delta_i\rangle\langle\delta_j\rangle=0$, and

$$\langle H\rangle=-\frac{NzJ}{2}m^2,\qquad \Delta H=-J\sum_{\langle ij\rangle}\delta_i\delta_j . \tag{8}$$

Stopping Eq. (6) at this order gives the Bragg–Williams, or mean-field, free energy

$$f_{\mathrm{BW}}(m)=-\frac{zJ}{2}m^2-k_BT\,g(m). \tag{9}$$

From Eq. (5), $g'(m)=-\operatorname{artanh}m$. The stationary points therefore satisfy $\operatorname{artanh}m=zJm/k_BT$. The ratio $(\operatorname{artanh}m)/m$ rises from 1 to infinity as $m$ goes from 0 to 1, so a nonzero solution exists below the temperature given by

$$k_BT_{\mathrm{BW}}=zJ .$$

Above $T_{\mathrm{BW}}$ we have $m=0$, and Eq. (8) gives zero energy. At this order the disordered crystal has as many unlike bonds as a random mixture and no configurational heat capacity.

## 5. Second cumulant: the spread of energies

Square $\Delta H$ from Eq. (8). The result is a double sum over a first bond $(i,j)$ and a second bond $(i',j')$, with $i,i'$ on I and $j,j'$ on II. The independence of the sublattices factorises each average:

$$\langle\Delta H^2\rangle=J^2\sum_{\langle ij\rangle}\sum_{\langle i'j'\rangle}\langle\delta_i\delta_{i'}\rangle\langle\delta_j\delta_{j'}\rangle .$$

Two averages are needed. For a single site, $\tau_i^2=1$ gives

$$\langle\delta_i^2\rangle=1-m^2\equiv q .$$

For two different sites of one sublattice, the average is the same for every pair, since the equal weights are unchanged when sites of that sublattice are permuted. Multiply Eq. (7) by $\delta_i$ and average. This gives $q+(n-1)\langle\delta_i\delta_{i'}\rangle=0$, or

$$\langle\delta_i\delta_{i'}\rangle=-\frac{q}{n-1}\qquad(i\ne i').$$

Now fix the first bond and classify the second. It can be the same bond. It can be one of the $z-1$ other bonds at either end of the first. Otherwise it is one of the remaining bonds, which share no site with the first.

| Second bond | Number | Product of averages |
|---|---|---|
| Same as the first | $1$ | $q^2$ |
| Shares one site | $2(z-1)$ | $-q^2/(n-1)$ |
| Shares no site | $nz-2z+1$ | $q^2/(n-1)^2$ |

Add the three classes and multiply by the $nz$ choices of the first bond:

$$\langle\Delta H^2\rangle=nzJ^2q^2\left[1-\frac{2(z-1)}{n-1}+\frac{nz-2z+1}{(n-1)^2}\right].$$

Over the common denominator $(n-1)^2$, the numerator of the bracket is

$$(n-1)^2-2(z-1)(n-1)+nz-2z+1=n(n-z).$$

The bracket therefore equals $n(n-z)/(n-1)^2$, which tends to 1 as $n\to\infty$. With $n=N/2$,

$$\lim_{N\to\infty}\frac{\langle\Delta H^2\rangle}{N}=\frac{zJ^2}{2}(1-m^2)^2 . \tag{10}$$

In this limit each bond contributes $J^2(1-m^2)^2$ to the variance. The variance is largest at $m=0$ and vanishes at $m=\pm1$, where a single arrangement remains.

## 6. The corrected free energy, energy and entropy

Insert Eqs. (5), (8) and (10) into Eq. (6) and multiply by $-k_BT/N$:

$$\boxed{f(m)=f_{\mathrm{BW}}(m)-\frac{zJ^2}{4k_BT}(1-m^2)^2} \tag{11}$$

The added term is Kirkwood's correction. It is negative for $|m|<1$, and it lowers the free energy of the disordered state most while leaving that of perfect order unchanged.

For the remaining steps, introduce the dimensionless coupling $K=J/k_BT$ and the dimensionless free energy $\phi=f/k_BT$:

$$\phi(m,K)=-g(m)-\frac{zK}{2}m^2-\frac{zK^2}{4}(1-m^2)^2 . \tag{12}$$

The energy at fixed $m$ follows from the thermodynamic relation $u=\partial(\beta f)/\partial\beta=J\,\partial\phi/\partial K$:

$$u=-\frac{zJ}{2}\left[m^2+K(1-m^2)^2\right]. \tag{13}$$

This also gives the equilibrium energy when the equilibrium $m$ is inserted. The temperature dependence of $m$ adds nothing, because $\partial\phi/\partial m=0$ at the minimum.

The entropy is $s=(u-f)/T$, so

$$\frac{s}{k_B}=g(m)-\frac{zK^2}{4}(1-m^2)^2 . \tag{14}$$

Relative to Bragg–Williams theory at the same $m$, the energy falls by twice the magnitude of the correction in Eq. (11). The accompanying loss of entropy cancels half of that gain.

To express Eq. (13) as a count of bonds, let $p$ be the fraction of bonds that join unlike atoms. Such a bond has $\tau_i\tau_j=+1$, and a like bond has $\tau_i\tau_j=-1$. Equation (2) then gives $u=-(zJ/2)(2p-1)$, and comparison with Eq. (13) yields

$$p=\frac{1+m^2}{2}+\frac K2(1-m^2)^2 . \tag{15}$$

The first term is the value for random placement on each sublattice. The second is the short-range order.

## 7. The transition temperature

### Stability of the disordered state

Integrating the series $\operatorname{artanh}m=m+m^3/3+m^5/5+\cdots$ gives

$$g(m)=\ln2-\sum_{l=1}^{\infty}\frac{m^{2l}}{2l(2l-1)} .$$

With $(1-m^2)^2=1-2m^2+m^4$, Eq. (12) becomes

$$\phi=\phi_0+\frac a2m^2+\frac b4m^4+\sum_{l=3}^{\infty}\frac{m^{2l}}{2l(2l-1)}, \tag{16}$$

where

$$\phi_0=-\ln2-\frac{zK^2}{4},\qquad a=1-zK+zK^2,\qquad b=\frac13-zK^2 .$$

The state $m=0$ is a local minimum when $a>0$ and is unstable when $a<0$. For $z>4$ the equation $a=0$ has two distinct real roots,

$$K_c=\frac{1-r}{2},\qquad K_2=\frac{1+r}{2},\qquad r=\sqrt{1-\frac4z}.$$

Cooling from high temperature raises $K$ from zero, so $K_c$ is reached first. Since $1-r^2=4/z$, its reciprocal is $1/K_c=z(1+r)/2$, and

$$\boxed{k_BT_c=\frac{zJ}{2}\left(1+\sqrt{1-\frac4z}\right)} \tag{17}$$

The ratio $T_c/T_{\mathrm{BW}}=(1+r)/2$ is less than 1, so the correction lowers the ordering temperature. The ratio tends to 1 as $z\to\infty$.

### The transition is continuous

To identify $T_c$ as the transition temperature, we must show that no state with $m\neq0$ has a lower free energy above it. At $K_c$ the condition $a=0$ gives $zK_c^2=zK_c-1$, so the quartic coefficient there is

$$b_c=\frac43-zK_c=\frac43-\frac{2}{1+r}.$$

It is positive when $r>1/2$, that is, when $z>16/3$. From here on we take $z\ge6$, which includes the simple cubic lattice.

For $K<K_c$ we have $a>0$ and $b>b_c>0$. Every term of Eq. (16) that depends on $m$ is then positive for $m\ne0$, and $m=0$ is the global minimum.

For $K_c<K<K_2$ we have $a<0$. Setting the derivative of Eq. (12) to zero gives the equation for the order parameter,

$$\operatorname{artanh}m=zKm-zK^2m(1-m^2). \tag{18}$$

For positive $m$, use the series and divide by $m^3$ to put this in the form

$$\frac{a}{m^2}+b+\frac{m^2}{5}+\frac{m^4}{7}+\cdots=0 .$$

With $a<0$, the left side increases steadily from $-\infty$ to $+\infty$ on $0<m<1$. There is thus one positive solution, and together with its mirror image $-m$ it is the global minimum. As $a\to0$ from below at $K_c$, the solution behaves as $m^2\simeq-a/b_c$ and goes continuously to zero.

The slope of $a$ at the transition is $da/dK=-z(1-2K_c)=-zr$. To first order in $T_c-T$, therefore,

$$m^2\simeq\frac{zrK_c}{b_c}\left(1-\frac{T}{T_c}\right). \tag{19}$$

### The second root is rejected

At $K_2$ the coefficient $a$ changes sign again, so Eq. (11) would make $m=0$ locally stable on further cooling. Equation (14) gives the entropy of that state at $K_2$ as

$$\frac{s}{k_B}=\ln2-\frac{zK_2-1}{4}.$$

For $z=6$ this equals −0.240, and it decreases with increasing $z$ because $zK_2$ increases. The entropy of a probability distribution over discrete arrangements cannot be negative. The second root thus lies where the truncated series cannot represent the model, and we do not count it as a transition. Our results refer to premises 1 to 5 with $J>0$, $z\ge6$ and $K<K_2$.

## 8. Short-range order and heat capacity

Above $T_c$, set $m=0$ in Eqs. (13) and (15):

$$\boxed{u=-\frac{zJ^2}{2k_BT},\qquad p=\frac12+\frac{J}{2k_BT}\qquad(T>T_c)} \tag{20}$$

Unlike bonds remain in excess after long-range order has disappeared, and the excess decays as $1/T$. Perfect order has the energy $-zJ/2$, so the fraction of that ordering energy still present at $T_c$ is $K_c$.

Differentiating the energy with respect to temperature gives

$$c=\frac{zK^2}{2}\,k_B\qquad(T>T_c). \tag{21}$$

Just below $T_c$, substituting $m^2\simeq-a/b$ in Eq. (16) gives the equilibrium value

$$\phi_{\mathrm{eq}}=\phi_0-\frac{a^2}{4b}+O(a^3).$$

From $u=J\,d\phi_{\mathrm{eq}}/dK$ and $dK/dT=-K/T$ it follows that $c=-k_BK^2\,d^2\phi_{\mathrm{eq}}/dK^2$. The first derivative of $a^2/4b$ vanishes at $a=0$, so the energy is continuous and there is no latent heat. The second derivative at that point is $(da/dK)^2/2b_c$. On cooling through $T_c$, the heat capacity therefore jumps upward by

$$\Delta c=\frac{(zrK_c)^2}{2b_c}\,k_B . \tag{22}$$

The same steps applied to Eq. (9), for which $a=1-zK$ and $b=1/3$, give the Bragg–Williams jump $3k_B/2$.

## 9. Numerical illustration: cation ordering on a simple cubic lattice

Consider a model memory oxide in which two cation species, in equal numbers, share a simple cubic array of sites with $z=6$. The other ions are fixed, and their effect is included in the bond energies. We take an assumed coupling $J$ of 15 meV. All the values below belong to this model, and each anneal is taken to reach equilibrium.

**Transition temperature.** For $z=6$ we have $r=1/\sqrt3$, and Eq. (17) becomes

$$k_BT_c=(3+\sqrt3)\,J .$$

The numerical factor is 4.732, against 6 in Bragg–Williams theory. Thus $T_c$ is 823.7 K, while $T_{\mathrm{BW}}$ is 1044 K. The correction lowers the transition temperature by 21.1 percent. The coupling $K_c$ is 0.211, and the quartic coefficient $b_c$ is 0.0654, which is positive as a continuous transition requires.

**State at the transition.** Equation (20) gives a short-range-order energy of −9.51 meV per site at $T_c$, compared with −45 meV for perfect order. By Eq. (21), the heat capacity just above $T_c$ is 0.134 $k_B$ per site. By Eq. (22), it is larger by 4.10 $k_B$ just below $T_c$.

**Order after an anneal.** At each temperature we form $K=J/k_BT$. Below $T_c$ we solve Eq. (18) for $m$, and above $T_c$ we set $m=0$. Equations (15) and (13) then give $p$ and $u$. The Bragg–Williams columns, marked BW, use the minimum of Eq. (9) and $p=(1+m^2)/2$.

| $T$ (K) | $K$ | $m$, BW | $m$, Kirkwood | $p$, BW | $p$, Kirkwood | $u$, Kirkwood (meV) |
|---|---|---|---|---|---|---|
| 750 | 0.232 | 0.811 | 0.679 | 0.829 | 0.764 | −23.8 |
| 800 | 0.218 | 0.756 | 0.463 | 0.786 | 0.674 | −15.7 |
| 900 | 0.193 | 0.608 | 0 | 0.685 | 0.597 | −8.70 |
| 1100 | 0.158 | 0 | 0 | 1/2 | 0.579 | −7.12 |

The anneal at 900 K lies between the two transition temperatures, so the two levels of theory predict different phases. Bragg–Williams theory gives an ordered crystal with an antisite fraction of 0.196. With the second cumulant included, the crystal has no long-range order, yet each cation has on average 3.58 unlike cations among its six nearest neighbours, compared with 3 in a random mixture.